# Why lambda of a two-dimensional parabolic band does not depend on doping: a program that tests the result

```python
# RESULT UNDER TEST
# For a 2D parabolic band, constant optical coupling g and phonon energy w0,
#     lambda = 2 N g^2 / w0   at every carrier density,
# with N = A m / (2 pi hbar^2) the density of states per spin, valley and cell.
# Coupled phonons fill the disc q < 2 kF, and each has
#     lambda_q = 4 lambda / (A q sqrt(4 kF^2 - q^2)),
# where lambda is the Brillouin-zone average of lambda_q.
# Screening of g by the carriers is left out, and the result depends on this.
# If a constant bare g that shifts both valleys alike were screened, lambda
# would be much smaller and would rise about threefold over the densities below
# (static screening, dielectric constant 5). For a real material such as
# Li-doped ZrNCl, constant g is thus an idealization.
# A: cell area, m: band mass, kF: Fermi wavevector, EF: Fermi energy from the
# band bottom. Units inside the program: eV and nm, unless stated otherwise.
import numpy as np
from scipy import constants as const
from scipy import fft
from scipy.integrate import quad

# ---------- parameters (rough, regime of one layer of Li-doped ZrNCl) ----------
mass_ratio = 0.6
valleys = 2
lattice = 0.36
w0 = 0.060
g = 0.100
alpha = 0.3            # nonparabolicity, 1/eV
temperature = 15.0     # K
densities = np.array([0.5, 1.0, 2.0])   # nm^-2, equal to 1e14 cm^-2
mesh = 12

hbar2_over_m = const.hbar**2 / (mass_ratio * const.m_e) / const.e * 1e18
area = np.sqrt(3) / 2 * lattice**2
dos = area / (2 * np.pi * hbar2_over_m)
lam = 2 * dos * g**2 / w0
kF = np.sqrt(2 * np.pi * densities / valleys)
EF = hbar2_over_m * kF**2 / 2
fraction = area * kF**2 / np.pi
mean_lq = lam / fraction
min_lq = 2 * lam / (np.pi * fraction)
zone_radius = 2 * np.pi / (np.sqrt(3) * lattice)
assert 2 * kF.max() < zone_radius


def share_below(x):
    """Part of lambda from phonons with q < x * 2 kF."""
    return 2 / np.pi * np.arcsin(x)


# ---------- explicit Fermi-surface pair sums on a k grid ----------
points, box, sigma = 2048, 12.0, 0.003
step = box / points
k_axis = (np.arange(points) - points // 2) * step
k_squared = k_axis[:, None]**2 + k_axis[None, :]**2
q_axis = fft.fftfreq(points) * box
q_length = np.sqrt(q_axis[:, None]**2 + q_axis[None, :]**2)
cell_weight = area * step**2 / (4 * np.pi**2)


def smeared_delta(energy, width):
    return np.exp(-0.5 * (energy / width)**2) / (width * np.sqrt(2 * np.pi))


lam_sum, half_share, third_share, mean_q2, mean_sum = [], [], [], [], []
for k_f, e_f in zip(kF, EF):
    shell = smeared_delta(hbar2_over_m * k_squared / 2 - e_f, sigma)
    dos_sum = cell_weight * shell.sum()
    pairs = fft.irfft2(np.abs(fft.rfft2(shell))**2, s=shell.shape)
    lq = 2 * g**2 / (dos_sum * w0) * cell_weight * pairs
    total = cell_weight * lq.sum()
    lam_sum.append(total)
    for x in (0.6, 1.0, 1.4, 1.7):
        i = int(round(x * k_f / step))
        q = q_axis[i]
        formula = 4 * lam / (area * q * np.sqrt(4 * k_f**2 - q**2))
        assert abs(lq[i, 0] / formula - 1) < 0.01      # smearing error
    third_share.append(cell_weight * lq[q_length < k_f].sum() / total)
    half_share.append(cell_weight * lq[q_length < np.sqrt(2) * k_f].sum() / total)
    inside = cell_weight * lq[q_length < 2.1 * k_f].sum() / total
    assert inside > 0.999                               # nothing beyond 2 kF
    mean_sum.append(total / (area * np.pi * (2 * k_f)**2 / (4 * np.pi**2)))
    mean_q2.append((lq * q_length**2).sum() / lq.sum())
lam_sum = np.array(lam_sum)
mean_q2 = np.array(mean_q2)
assert np.allclose(lam_sum, lam, rtol=2e-3)
assert np.allclose(third_share, share_below(0.5), atol=0.01)
assert np.allclose(half_share, share_below(np.sqrt(0.5)), atol=0.01)
assert np.allclose(mean_sum, mean_lq, rtol=2e-3)
# coupling with g^2 proportional to q^2 would make lambda proportional to density
assert np.allclose(mean_q2 / mean_q2[0], densities / densities[0], rtol=5e-3)

# ---------- elliptical masses: only the geometric mean enters ----------
for e_f in EF[:2]:
    m_x, m_y = 0.5, 2.0                                 # in units of the band mass
    band = hbar2_over_m / 2 * (k_axis[:, None]**2 / m_x + k_axis[None, :]**2 / m_y)
    dos_ellipse = cell_weight * smeared_delta(band - e_f, sigma).sum()
    assert abs(dos_ellipse / (dos * np.sqrt(m_x * m_y)) - 1) < 2e-3

# ---------- contrast: in three dimensions the density of states grows as kF ----
side = (np.arange(80) + 0.5) * 2.5 / 80
k2_3d = side[:, None, None]**2 + side[None, :, None]**2 + side[None, None, :]**2
dos_3d = [smeared_delta(k2_3d / 2 - k_f**2 / 2, 0.06).sum() for k_f in (1.0, 2.0)]
ratio_3d = dos_3d[1] / dos_3d[0]
assert abs(ratio_3d - 2) < 0.02


# ---------- frozen phonon: static response is flat below 2 kF ----------
def grand_potential(u, q, k_f, samples=4000, waves=5):
    """Per area and spin, hbar = m = 1, potential 2 u cos(q x)."""
    kx = ((np.arange(samples) + 0.5) / samples - 0.5) * q
    orders = np.arange(-waves, waves + 1)
    size = len(orders)
    ham = np.zeros((samples, size, size))
    index = np.arange(size)
    ham[:, index, index] = (kx[:, None] + q * orders)**2 / 2
    ham[:, index[:-1], index[1:]] = u
    ham[:, index[1:], index[:-1]] = u
    levels = np.linalg.eigvalsh(ham)
    ky_max = np.sqrt(np.clip(k_f**2 - 2 * levels, 0, None))
    return -(2 / 3) * (ky_max**3).sum() * (q / samples) / (4 * np.pi**2)


response = {}
for k_f in (1.0, 1.4):
    for x in (0.7, 1.2, 1.7, 2.5):
        u = 0.01 * k_f**2
        change = grand_potential(u, x * k_f, k_f) - grand_potential(0, x * k_f, k_f)
        response[k_f, x] = -change / u**2 * 2 * np.pi   # in units of the 2D DOS
        expected = 1.0 if x < 2 else 1 - np.sqrt(1 - (2 / x)**2)
        assert abs(response[k_f, x] - expected) < 0.01
w_bare = w0 * np.sqrt(1 + 2 * valleys * lam)
# consistency of the dressed and bare descriptions, solved as an oscillator:
# stiffness of the bare mode minus the electronic term, g^2 * w being invariant
g2_bare = g**2 * w0 / w_bare
stiffness = w_bare - 4 * valleys * dos * g2_bare
assert abs(np.sqrt(w_bare * stiffness) / w0 - 1) < 1e-10
dynamic_share = share_below(w0 / (4 * EF))


# ---------- mass enhancement from the one-phonon self-energy ----------
def enhancement_numeric(e_f):
    d = 1e-3                                            # energies in units of w0
    depth = e_f / w0
    empty = quad(lambda x: 1 / (d - x - 1) - 1 / (-d - x - 1), 0, np.inf)[0]
    filled = quad(lambda x: 1 / (d - x + 1) - 1 / (-d - x + 1), -depth, 0)[0]
    return -(empty + filled) / (2 * d) * dos * g**2 / w0


mass_factor = 1 - w0 / (2 * (w0 + EF))
for e_f, factor in zip(EF, mass_factor):
    assert abs(enhancement_numeric(e_f) / (lam * factor) - 1) < 1e-4

# ---------- nonparabolic band: E (1 + alpha E) = hbar^2 k^2 / 2m ----------
kane_factor = np.sqrt(1 + 4 * alpha * EF)


def kane_energy(k):
    return (np.sqrt(1 + 2 * alpha * hbar2_over_m * k**2) - 1) / (2 * alpha)


dk = 1e-4
slope = (kane_energy(kF + dk) - kane_energy(kF - dk)) / (2 * dk)
assert np.allclose(area * kF / (2 * np.pi * slope) / dos, kane_factor, rtol=1e-6)

# ---------- temperature ----------
kT = const.k * temperature / const.e
test_mu = 3.0                                          # in units of kT
thermal = quad(lambda x: 0.25 / np.cosh(x / 2)**2, -test_mu, 60)[0]
assert abs(thermal - 1 / (1 + np.exp(-test_mu))) < 1e-8
log_loss = -EF[0] / kT / np.log(10)

# ---------- phonon mesh points inside the disc ----------
b_length = 4 * np.pi / (np.sqrt(3) * lattice)
i, j = np.meshgrid(np.arange(-mesh // 2, mesh // 2), np.arange(-mesh // 2, mesh // 2))
mesh_q = b_length / mesh * np.sqrt(i**2 + j**2 + i * j)
mesh_count = [int((mesh_q < 2 * k_f).sum()) for k_f in kF]

# ---------- output ----------
print(f"band mass: {mass_ratio} m_e; valleys: {valleys}")
print(f"lattice constant: {lattice} nm; cell area: {area:.4f} nm^2")
print(f"phonon energy: {w0*1e3:.0f} meV; coupling g: {g*1e3:.0f} meV")
print(f"N per spin, valley and cell: {dos:.4f} 1/eV")
print(f"lambda from formula: {lam:.4f}")
print(f"largest circle inside the zone: radius {zone_radius:.2f} 1/nm")
for s in range(3):
    print(f"--- density {densities[s]:.1f}e14 cm^-2")
    print(f"electrons per cell: {densities[s]*area:.4f}")
    print(f"kF: {kF[s]:.3f} 1/nm; 2kF: {2*kF[s]:.3f} 1/nm; EF: {EF[s]*1e3:.1f} meV")
    print(f"fraction of phonons in disc: {fraction[s]:.4f}")
    print(f"lambda_q in disc: mean {mean_lq[s]:.3f}, minimum {min_lq[s]:.3f}")
    print(f"lambda from explicit pair sum: {lam_sum[s]:.4f}")
    print(f"share of lambda from q<kF: {third_share[s]:.3f}; q<sqrt2 kF: {half_share[s]:.3f}")
    print(f"points of {mesh}x{mesh} mesh in disc, Gamma included: {mesh_count[s]}")
    print(f"mass enhancement / lambda: {mass_factor[s]:.3f}")
    print(f"nonparabolic factor on lambda: {kane_factor[s]:.3f}")
    print(f"share of lambda from q<w0/vF: {dynamic_share[s]:.3f}")
print("--- contrasts and neglected effects")
print(f"lambda ratio if g^2 ~ q^2, density x4: {mean_q2[2]/mean_q2[0]:.3f}")
print(f"3D density-of-states ratio, kF x2: {ratio_3d:.3f}")
print(f"static response / DOS at q=1.2kF: {response[1.0, 1.2]:.4f}")
print(f"static response / DOS at q=2.5kF: {response[1.0, 2.5]:.4f}")
print(f"phonon energy without band electrons: {w_bare*1e3:.1f} meV")
print(f"softening by band electrons: {(w_bare-w0)*1e3:.1f} meV")
print(f"nonparabolicity alpha: {alpha} 1/eV")
print(f"kT at {temperature:.0f} K: {kT*1e3:.2f} meV")
print(f"log10 of thermal loss of N, lowest density: {log_loss:.1f}")
print("finished without a failed check")
```

Printed output:

```
band mass: 0.6 m_e; valleys: 2
lattice constant: 0.36 nm; cell area: 0.1122 nm^2
phonon energy: 60 meV; coupling g: 100 meV
N per spin, valley and cell: 0.1407 1/eV
lambda from formula: 0.0469
largest circle inside the zone: radius 10.08 1/nm
--- density 0.5e14 cm^-2
electrons per cell: 0.0561
kF: 1.253 1/nm; 2kF: 2.507 1/nm; EF: 99.7 meV
fraction of phonons in disc: 0.0561
lambda_q in disc: mean 0.835, minimum 0.532
lambda from explicit pair sum: 0.0469
share of lambda from q<kF: 0.333; q<sqrt2 kF: 0.500
points of 12x12 mesh in disc, Gamma included: 7
mass enhancement / lambda: 0.812
nonparabolic factor on lambda: 1.058
share of lambda from q<w0/vF: 0.096
--- density 1.0e14 cm^-2
electrons per cell: 0.1122
kF: 1.772 1/nm; 2kF: 3.545 1/nm; EF: 199.5 meV
fraction of phonons in disc: 0.1122
lambda_q in disc: mean 0.418, minimum 0.266
lambda from explicit pair sum: 0.0469
share of lambda from q<kF: 0.333; q<sqrt2 kF: 0.500
points of 12x12 mesh in disc, Gamma included: 19
mass enhancement / lambda: 0.884
nonparabolic factor on lambda: 1.113
share of lambda from q<w0/vF: 0.048
--- density 2.0e14 cm^-2
electrons per cell: 0.2245
kF: 2.507 1/nm; 2kF: 5.013 1/nm; EF: 399.0 meV
fraction of phonons in disc: 0.2245
lambda_q in disc: mean 0.209, minimum 0.133
lambda from explicit pair sum: 0.0469
share of lambda from q<kF: 0.333; q<sqrt2 kF: 0.500
points of 12x12 mesh in disc, Gamma included: 31
mass enhancement / lambda: 0.935
nonparabolic factor on lambda: 1.216
share of lambda from q<w0/vF: 0.024
--- contrasts and neglected effects
lambda ratio if g^2 ~ q^2, density x4: 4.000
3D density-of-states ratio, kF x2: 2.003
static response / DOS at q=1.2kF: 0.9999
static response / DOS at q=2.5kF: 0.4000
phonon energy without band electrons: 65.4 meV
softening by band electrons: 5.4 meV
nonparabolicity alpha: 0.3 1/eV
kT at 15 K: 1.29 meV
log10 of thermal loss of N, lowest density: -33.5
finished without a failed check
```
